**Delayed substrate sputtering in directional atomic layer etching**

If a single ion can clear a whole patch of the modified layer, with the same cross-section for every patch, and ions sputter only bare substrate, the unwanted depth is $U=s(x-1+e^{-x})$, quadratic at small ion fluence $F$ and linear at large $F$. Here $x=\sigma F$, $\sigma$ is the clearing cross-section, $s=Y_s/(n\sigma)$, $Y_s$ is the yield on bare substrate and $n$ is the substrate atom density. The program follows single random ions on a lattice of patches and asserts that the cleared fraction, the bare-surface exposure and the onset exponent agree with the formulas within set tolerances; the simulated exponent is 1.97. It also integrates the occupation equations and asserts the closed form, the onset laws for one to three sublayers, the linear start for incomplete coverage, and the ion budget. A fit to a simulated total curve with yield ratio 0.3 returns an amplitude of 0.699 of the modified thickness, against the predicted 0.7. In the worked example the total rises by 9.4 % between 20 and 40 s, and by 9.2 % if sputtering is linear from the start. With a bare yield of 0.25 atoms per ion the rise is 81 %, so in this model the quasi-plateau comes from a small yield ratio and not from the quadratic onset. The remaining output sizes the effects of residual chlorine, ion energy and wafer heating from rough inputs.

## Check in Python

```python
# Result under test: a single ion can clear a whole patch of the modified
# layer, with the same cross-section for every patch, and ions sputter
# only bare substrate. The unwanted depth is then
#     U = s*(x - 1 + exp(-x)),  x = sigma*F,  s = Ys/(n*sigma),
# quadratic at small ion fluence F and linear at large F.
# The total removed depth is T = (d - s)*(1 - exp(-x)) + s*x.
# sigma: clearing cross-section; n: substrate atom density; d: thickness of
# the modified layer (substrate equivalent); Ym, Ys: substrate atoms removed
# per ion on modified and bare surface; rho = Ys/Ym = s/d.
# Internal units: nm, s, eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, curve_fit
from scipy.special import lambertw, factorial


def bare_exposure(x):
    """Closed form of U/s."""
    return x + np.expm1(-x)


def local_exponent(x):
    return -x * np.expm1(-x) / bare_exposure(x)


def total_depth(x, d, s):
    return -(d - s) * np.expm1(-x) + s * x


def random_bombardment(x_points, patches=200000, p_clear=0.5, seed=7):
    """Follow single ions; return cleared fraction and scaled bare hits."""
    rng = np.random.default_rng(seed)
    covered = [True] * patches
    cleared = bare_hits = done = 0
    fractions, exposures = [], []
    for x in x_points:
        target = int(round(x * patches / p_clear))
        count = target - done
        sites = rng.integers(0, patches, count).tolist()
        success = (rng.random(count) < p_clear).tolist()
        for site, good in zip(sites, success):
            if covered[site]:
                if good:
                    covered[site] = False
                    cleared += 1
            else:
                bare_hits += 1
        done = target
        fractions.append(cleared / patches)
        exposures.append(bare_hits * p_clear / patches)
    return np.array(fractions), np.array(exposures)


def occupation_model(x_points, layers=1, bare=0.0, regrowth=0.0):
    """Integrate patch occupations.

    Returns integrated bare area, removed modified layer (units of d),
    and modified layer still present (units of d).
    """
    def rates(x, y):
        flow = layers * y[:layers]
        change = np.zeros(layers + 3)
        change[:layers] -= flow
        change[1:layers + 1] += flow
        change[0] += regrowth * y[layers]
        change[layers] -= regrowth * y[layers]
        change[layers + 1] = y[layers]
        change[layers + 2] = flow.sum() / layers
        return change

    start = np.zeros(layers + 3)
    start[0], start[layers] = 1.0 - bare, bare
    x_points = np.atleast_1d(x_points).astype(float)
    result = solve_ivp(rates, (0.0, x_points[-1]), start, method="DOP853",
                       t_eval=x_points, rtol=1e-10, atol=1e-16)
    assert result.success
    weights = (layers - np.arange(layers)) / layers
    present = weights @ result.y[:layers]
    return result.y[layers + 1], result.y[layers + 2], present


# ---- Random single-ion simulation against the closed forms ----
sim_x = np.concatenate(([0.1], np.arange(0.2, 6.01, 0.2)))
sim_cleared, sim_exposure = random_bombardment(sim_x)
assert np.max(np.abs(sim_cleared - (1 - np.exp(-sim_x)))) < 0.008
# Counting noise is a few per cent at the smallest fluences.
assert np.all(np.abs(sim_exposure / bare_exposure(sim_x) - 1) < 0.12)
sim_onset = np.log(sim_exposure[1] / sim_exposure[0]) / np.log(2)
assert abs(sim_onset - 2) < 0.25
sim_late = (sim_exposure[-1] - sim_exposure[-6]) / (sim_x[-1] - sim_x[-6])
assert abs(sim_late - 1) < 0.03

# A fit to the simulated total must find amplitude 1-rho, not 1.
test_rho = 0.3
sim_total = sim_cleared + test_rho * sim_exposure
fit, _ = curve_fit(lambda x, a, k, b: a * (1 - np.exp(-k * x)) + b * x,
                   sim_x, sim_total, p0=(1.0, 0.8, 0.1))
assert abs(fit[0] - (1 - test_rho)) < 0.05
assert abs(fit[2] - test_rho) < 0.02

# ---- Occupation equations against the closed forms ----
grid = np.array([0.01, 0.1, 0.5, 1.0, 2.0, 4.0, 8.0, 12.0])
ode_exposure, ode_removed, ode_present = occupation_model(grid)
assert np.allclose(ode_exposure, bare_exposure(grid), rtol=1e-6)

# Onset for several sublayers, with the same mean clearing fluence.
small_x = 0.005
for layers in (1, 2, 3):
    value = occupation_model(small_x, layers=layers)[0][0]
    law = layers**layers * small_x**(layers + 1) / factorial(layers + 1)
    assert abs(value / law - 1) < 0.02
    exposure, _, present = occupation_model(grid, layers=layers)
    # Ion budget, using the layer still present to find what was removed.
    assert np.allclose(exposure, grid - (1 - present), atol=1e-8)

# The mean of max(x-c,0) over clearing fluences c gives the bare exposure.
two_exposure = occupation_model(grid, layers=2)[0]
for x, value in zip(grid, two_exposure):
    mean = quad(lambda c: (x - c) * 4 * c * np.exp(-2 * c), 0, x)[0]
    assert abs(mean - value) < 1e-8
for x in grid:
    mean = quad(lambda c: (x - c) * np.exp(-c), 0, x)[0]
    assert abs(mean - bare_exposure(x)) < 1e-8

# An initially bare fraction makes the start linear.
bare_test = 0.1
leak = occupation_model([1e-4, 2e-4], bare=bare_test)[0]
assert abs(np.log(leak[1] / leak[0]) / np.log(2) - 1) < 0.005
assert abs(leak[0] / (bare_test * 1e-4) - 1) < 0.005

# Local exponent from finite differences of the integrated equations.
for x in (0.1, 1.0, 3.0, 8.0):
    pair = occupation_model([x * 0.99, x * 1.01])[0]
    slope = np.log(pair[1] / pair[0]) / np.log(1.01 / 0.99)
    assert abs(slope - local_exponent(x)) < 1e-3

# ---- Example: rough regime of chlorinated silicon under argon ions ----
density = 50.0                 # nm^-3
thickness = 0.5                # nm
yield_modified = 0.5
yield_bare = 0.01
flux = 10.0                    # nm^-2 s^-1
ion_energy = 50.0              # eV
step_time = 30.0               # s
sigma = yield_modified / (density * thickness)
rate = sigma * flux
s = yield_bare / (density * sigma)
rho = yield_bare / yield_modified
x_step = rate * step_time

times = np.array([1.0, 2.0, 5.0, 10.0, 20.0, 30.0, 40.0])
x_times = rate * times
exposure, removed, _ = occupation_model(x_times)
wanted = thickness * removed
unwanted = s * exposure
total = wanted + unwanted
assert np.allclose(total, total_depth(x_times, thickness, s), rtol=1e-7)
x_half = brentq(lambda x: local_exponent(x) - 1.5, 0.1, 10)

# Fluence where total removal happens to equal the modified thickness.
x_equal = 1 + lambertw((1 - rho) / (np.e * rho)).real
e_eq, r_eq, p_eq = occupation_model(x_equal)
assert abs(thickness * r_eq[0] + s * e_eq[0] - thickness) < 1e-7

# Rise of the total between two late times: three cases.
x20, x40 = rate * 20.0, rate * 40.0
e_pair, r_pair, _ = occupation_model([x20, x40])


def rise_percent(values):
    return 100 * (values[1] / values[0] - 1)


base_rise = rise_percent(thickness * r_pair + s * e_pair)
linear_rise = rise_percent(thickness * r_pair + s * np.array([x20, x40]))
high_yield = 0.25
s_high = high_yield / (density * sigma)
high_rise = rise_percent(thickness * r_pair + s_high * e_pair)
assert abs(base_rise - linear_rise) < 1.0
assert high_rise > 5 * base_rise

# ---- Sizes of neglected effects ----
bare_fraction = 0.01
time_leak = 2 * bare_fraction / rate
two_early, two_end = s * occupation_model([rate, x_step], layers=2)[0]

# Residual chlorine: one Cl per modified Si atom, rough sticking value.
pressure_torr, gas_temperature, sticking = 1e-8, 300.0, 0.1
molar_mass = 70.9e-3           # kg/mol, molecular chlorine
molecule_mass = molar_mass / const.N_A
gas_flux = (pressure_torr * const.torr * 1e-18
            / np.sqrt(2 * np.pi * molecule_mass * const.k * gas_temperature))
regrowth_rate = 2 * sticking * gas_flux / (density * thickness)
regrowth = regrowth_rate / rate
e_re, r_re, _ = occupation_model([x_step, 30.0, 40.0], regrowth=regrowth)
total_re = thickness * r_re + s * e_re
late_slope = (total_re[2] - total_re[1]) / 10.0
theta_late = regrowth / (1 + regrowth)
assert abs(late_slope / (s + theta_late * (thickness - s)) - 1) < 1e-6
extra_re = total_re[0] - total_depth(x_step, thickness, s)
slope_increase = 100 * (late_slope / s - 1)
theta_limit = 0.1 * s / (thickness - s)
pressure_limit = (pressure_torr * theta_limit / (1 - theta_limit) / regrowth)

# Near-threshold yield proportional to sqrt(E)-sqrt(threshold), assumed.
threshold, energy_shift = 40.0, 5.0


def yield_shape(energy):
    return np.sqrt(energy) - np.sqrt(threshold)


shift_change = 100 * (yield_shape(ion_energy + energy_shift)
                      / yield_shape(ion_energy) - 1)
spread_mean = quad(yield_shape, ion_energy - energy_shift,
                   ion_energy + energy_shift)[0] / (2 * energy_shift)
spread_change = 100 * (spread_mean / yield_shape(ion_energy) - 1)

# Uncooled wafer heating by the ion energy alone.
heat_capacity, wafer_cm = 1.6, 0.075     # J/(cm^3 K), cm
power = flux * 1e14 * ion_energy * const.e
heating = power * step_time / (heat_capacity * wafer_cm)

# ---- Output ----
print(f"Simulated onset exponent, x=0.1 to 0.2: {sim_onset:.2f}")
print(f"Simulated late slope of U/s: {sim_late:.3f}")
print(f"Fitted amplitude/d for rho={test_rho}: {fit[0]:.3f}")
print(f"Substrate density: {density:.0f} nm^-3")
print(f"Modified thickness d: {thickness:.2f} nm")
print(f"Yield on modified surface: {yield_modified:.2f} atoms/ion")
print(f"Yield on bare substrate: {yield_bare:.3f} atoms/ion")
print(f"Ion flux: {flux * 1e14:.1e} cm^-2 s^-1")
print(f"Ion energy: {ion_energy:.0f} eV")
print(f"Clearing cross-section: {sigma:.3f} nm^2")
print(f"Mean clearing fluence: {1e14 / sigma:.2e} cm^-2")
print(f"Mean clearing time: {1 / rate:.2f} s")
print(f"Sputter length s: {s:.4f} nm")
print(f"Yield ratio rho: {rho:.3f}")
print(f"Late-line intercept d-s: {thickness - s:.3f} nm")
print(f"Late sputter rate: {s * rate:.4f} nm/s")
print("time(s)  x  wanted(nm)  unwanted(nm)  total(nm)  exponent")
for t, x, w, u, tot in zip(times, x_times, wanted, unwanted, total):
    print(f"{t:4.0f} {x:5.2f} {w:.5f} {u:.6f} {tot:.5f} "
          f"{local_exponent(x):.3f}")
print(f"Quadratic estimate of U at 1 s: {s * rate**2 / 2:.6f} nm")
print(f"Late-line estimate of U at 30 s: {s * (x_step - 1):.6f} nm")
print(f"Exponent 1.5 at x={x_half:.3f}, time {x_half / rate:.2f} s")
print(f"Asymptotes s*x^2/2 and s*x meet at: {2 / rate:.2f} s")
print(f"Total equals d at x={x_equal:.3f}, time {x_equal / rate:.2f} s")
print(f"Modified layer then remaining: {100 * p_eq[0]:.2f} %")
print(f"Rise of total 20-40 s, base case: {base_rise:.2f} %")
print(f"Same, sputtering linear from start: {linear_rise:.2f} %")
print(f"Same, bare yield {high_yield:.2f} atoms/ion: {high_rise:.2f} %")
print(f"Initially bare fraction considered: {100 * bare_fraction:.1f} %")
print(f"Its linear term dominates before: {time_leak:.2f} s")
print(f"Two sublayers, U at 1 s: {two_early:.6f} nm")
print(f"Two sublayers, U at 30 s: {two_end:.6f} nm")
print(f"Residual chlorine pressure: {pressure_torr:.1e} Torr")
print(f"Gas temperature: {gas_temperature:.0f} K; sticking: {sticking}")
print(f"Chlorine: extra removal at 30 s: {extra_re:.5f} nm")
print(f"Chlorine: late slope increase: {slope_increase:.2f} %")
print(f"Pressure for 10 % slope increase: {pressure_limit:.2e} Torr")
print(f"Assumed sputter threshold: {threshold:.0f} eV")
print(f"Bare yield change, +{energy_shift:.0f} eV: {shift_change:.1f} %")
print(f"Same, uniform +/-{energy_shift:.0f} eV: {spread_change:.2f} %")
print(f"Wafer: {wafer_cm * 10:.2f} mm, {heat_capacity} J/(cm^3 K)")
print(f"Ion power: {power * 1e3:.2f} mW/cm^2")
print(f"Uncooled heating in 30 s: {heating:.2f} K")
print("success")
```

Printed output:

```
Simulated onset exponent, x=0.1 to 0.2: 1.97
Simulated late slope of U/s: 0.996
Fitted amplitude/d for rho=0.3: 0.699
Substrate density: 50 nm^-3
Modified thickness d: 0.50 nm
Yield on modified surface: 0.50 atoms/ion
Yield on bare substrate: 0.010 atoms/ion
Ion flux: 1.0e+15 cm^-2 s^-1
Ion energy: 50 eV
Clearing cross-section: 0.020 nm^2
Mean clearing fluence: 5.00e+15 cm^-2
Mean clearing time: 5.00 s
Sputter length s: 0.0100 nm
Yield ratio rho: 0.020
Late-line intercept d-s: 0.490 nm
Late sputter rate: 0.0020 nm/s
time(s)  x  wanted(nm)  unwanted(nm)  total(nm)  exponent
   1  0.20 0.09063 0.000187 0.09082 1.936
   2  0.40 0.16484 0.000703 0.16554 1.875
   5  1.00 0.31606 0.003679 0.31974 1.718
  10  2.00 0.43233 0.011353 0.44369 1.523
  20  4.00 0.49084 0.030183 0.52103 1.301
  30  6.00 0.49876 0.050025 0.54879 1.196
  40  8.00 0.49983 0.070003 0.56984 1.142
Quadratic estimate of U at 1 s: 0.000200 nm
Late-line estimate of U at 30 s: 0.050000 nm
Exponent 1.5 at x=2.149, time 10.75 s
Asymptotes s*x^2/2 and s*x meet at: 10.00 s
Total equals d at x=3.134, time 15.67 s
Modified layer then remaining: 4.35 %
Rise of total 20-40 s, base case: 9.37 %
Same, sputtering linear from start: 9.23 %
Same, bare yield 0.25 atoms/ion: 80.66 %
Initially bare fraction considered: 1.0 %
Its linear term dominates before: 0.10 s
Two sublayers, U at 1 s: 0.000044 nm
Two sublayers, U at 30 s: 0.050000 nm
Residual chlorine pressure: 1.0e-08 Torr
Gas temperature: 300 K; sticking: 0.1
Chlorine: extra removal at 30 s: 0.00190 nm
Chlorine: late slope increase: 4.72 %
Pressure for 10 % slope increase: 2.12e-08 Torr
Assumed sputter threshold: 40 eV
Bare yield change, +5 eV: 46.2 %
Same, uniform +/-5 eV: -0.40 %
Wafer: 0.75 mm, 1.6 J/(cm^3 K)
Ion power: 8.01 mW/cm^2
Uncooled heating in 30 s: 2.00 K
success
```
